**Channel doping from threshold voltage versus body bias**

The program tests W = ε/(C V_T′) and N(W) = −C² V_T′³/(q ε V_T″), where W is the depletion depth, N the acceptor density, C the oxide capacitance per area, ε the silicon permittivity, and primes are derivatives with respect to source-to-body bias. It builds the threshold curve of a retrograde profile by quadrature and root finding, and asserts that inversion returns the profile, also in the variable u = √(φ_r + V_SB) with an unrelated φ_r. It asserts that a shallow doping change with zero first moment only shifts the curve, that the truncation-bias formula matches noise-free fits, and that the noise formulas match 4000 simulated curves. With 0.2 mV noise and a half-window of 28 points, one reconstruction has an rms density error of 0.9 %, while three-point differences give negative densities in 48 % of cases. The half-window of 28 is the largest one tried, not an interior minimum. A Poisson solution with mobile holes gives density errors up to 4 %, and the program asserts that their rms falls when the thermal voltage is halved. Quantum confinement, modelled by the lowest triangular-well level alone, gives up to 19 % if uncorrected, reduced to 0.2 % by a correction that uses the same one-level model as the synthetic data. With all levels of the well occupied at 300 K, which the program does not model, the error is about 26 %, and the one-level correction leaves about 7 %.

## Numerical check

```python
# Result under test: a MOSFET threshold curve V_T(V_SB) gives the body doping
#   W = eps/(C V_T'),   N(W) = -C^2 V_T'^3/(q eps V_T'')
# or, with u = sqrt(phi_r + V_SB) and f(u) = V_T,
#   W = 2 eps u/(C f'),   N = C^2 f'^3 / (2 q eps (f' - u f'')).
# W: depletion depth, N: acceptor density, C: oxide capacitance per area,
# eps: silicon permittivity, V_SB: source-to-body bias, phi_r: any constant.
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as sc
from scipy.interpolate import make_interp_spline
from scipy.linalg import solve_banded
from scipy.special import ai_zeros

q = sc.e
EPS = 11.7 * sc.epsilon_0
T_OX = 20e-9
C = 3.9 * sc.epsilon_0 / T_OX
TEMP = 300.0
VT_TH = sc.k * TEMP / q              # thermal voltage
PHI0, VFB, VMAX = 0.80, -0.95, 4.0
N_BG, N_PK, R_PK, S_PK = 5e22, 2e23, 250e-9, 50e-9
SIGMA, M = 0.2e-3, 161


def doping(x):
    return N_BG + N_PK * np.exp(-0.5 * ((x - R_PK) / S_PK) ** 2)


GX, GW = np.polynomial.legendre.leggauss(80)


def moments(W, profile=doping):
    """Depletion charge and band bending by quadrature of the profile."""
    W = np.atleast_1d(W)
    x = W[:, None] * (GX + 1) / 2
    w = W[:, None] * GW / 2
    n = profile(x)
    return q * (n * w).sum(1), q / EPS * (n * x * w).sum(1)


def depth_at(psi, profile=doping):
    """Depletion depth for a given band bending, by Newton iteration."""
    psi = np.atleast_1d(psi).astype(float)
    W = np.full(psi.shape, 250e-9)
    for _ in range(60):
        W = W - (moments(W, profile)[1] - psi) * EPS / (q * profile(W) * W)
    assert np.max(np.abs(moments(W, profile)[1] - psi)) < 1e-11
    return W


def reconstruct(u, f1, f2):
    W = 2 * EPS * u / (C * f1)
    N = C**2 * f1**3 / (2 * q * EPS * (f1 - u * f2))
    return W, N


# ---- synthetic noise-free threshold curve, equally spaced in u
u = np.linspace(np.sqrt(PHI0), np.sqrt(PHI0 + VMAX), M)
h = u[1] - u[0]
V = u**2 - PHI0
W_true = depth_at(V + PHI0)
VT = VFB + PHI0 + moments(W_true)[0] / C
N_true = doping(W_true)

# ---- inversion identities, in V_SB and in u with an unrelated phi_r
inner = slice(12, -12)
sv = make_interp_spline(V, VT, k=7)
d1, d2 = sv(V, 1), sv(V, 2)
err_W = np.max(np.abs(EPS / (C * d1) / W_true - 1)[inner])
err_N = np.max(np.abs(-C**2 * d1**3 / (q * EPS * d2) / N_true - 1)[inner])
u_alt = np.sqrt(V + 0.5)
sa = make_interp_spline(u_alt, VT, k=7)
W_alt, N_alt = reconstruct(u_alt, sa(u_alt, 1), sa(u_alt, 2))
err_alt = np.max(np.abs(N_alt / N_true - 1)[inner])
assert err_W < 1e-6 and err_N < 1e-5 and err_alt < 1e-5
assert np.max(np.abs(W_alt / W_true - 1)[inner]) < 1e-6

# ---- blind zone: shallow change with zero first moment
A_SH, B_SH = 1e23, 8e-9


def doping_shallow(x):
    return doping(x) + A_SH * (1 - x / (2 * B_SH)) * np.exp(-x / B_SH)


VT_sh = VFB + PHI0 + moments(depth_at(V + PHI0, doping_shallow),
                             doping_shallow)[0] / C
shift = VT_sh - VT
assert np.ptp(shift) < 1e-6
assert abs(shift.mean() / (q * A_SH * B_SH / (2 * C)) - 1) < 1e-4

# ---- local parabola: derivative filters, noise and bias
su = make_interp_spline(u, VT, k=7)
f1, f2, f3, f4 = (su(u, k) for k in (1, 2, 3, 4))
D = f1 - u * f2


def filters(m):
    k = np.arange(-m, m + 1)
    w1, w2 = np.linalg.pinv(np.vander(k * h, 3, increasing=True))[1:]
    K1 = np.zeros((M - 2 * m, M))
    K2 = np.zeros_like(K1)
    for i in range(M - 2 * m):
        K1[i, i:i + 2 * m + 1] = w1
        K2[i, i:i + 2 * m + 1] = 2 * w2
    return K1, K2


def noise_lnN(m):
    s2 = m * (m + 1) * (2 * m + 1) / 3
    t = m * (m + 1) * (2 * m + 1) * (2 * m - 1) * (2 * m + 3) / 45
    e1, e2 = SIGMA / (h * np.sqrt(s2)), 2 * SIGMA / (h**2 * np.sqrt(t))
    return np.hypot((3 / f1 - 1 / D) * e1, u / D * e2), e1 / f1


def fit_profile(m, data):
    K1, K2 = filters(m)
    return reconstruct(u[m:M - m], data @ K1.T, data @ K2.T)


m_b = 12
c = slice(m_b, M - m_b)
bias_seen = np.log(fit_profile(m_b, VT)[1] / N_true[c])
b1 = f3 * h**2 * (3 * m_b**2 + 3 * m_b - 1) / 30
b2 = f4 * h**2 * (6 * m_b**2 + 6 * m_b - 5) / 84
bias_pred = ((3 / f1 - 1 / D) * b1 + u / D * b2)[c]


def rms(a):
    return np.sqrt(np.mean(np.asarray(a) ** 2))


bias_mismatch = rms(bias_seen - bias_pred) / rms(bias_seen)
assert bias_mismatch < 0.15

windows = (4, 8, 12, 16, 20, 24, 28)
edge = max(windows)
table = []
for m in windows:
    b = np.log(fit_profile(m, VT)[1] / N_true[m:M - m])
    b = b[edge - m:len(b) - (edge - m)]
    s = noise_lnN(m)[0][edge:M - edge]
    table.append((m, rms(s), rms(b), np.hypot(rms(s), rms(b))))
m_best = min(table, key=lambda r: r[3])[0]

rng = np.random.default_rng(7)
trials = VT + SIGMA * rng.standard_normal((4000, M))
W_mc, N_mc = fit_profile(m_best, trials)
assert np.all(N_mc > 0)
cb = slice(m_best, M - m_best)
sd_pred, sdW_pred = (a[cb] for a in noise_lnN(m_best))
ratio_N = np.log(N_mc).std(0) / sd_pred
ratio_W = np.log(W_mc).std(0) / sdW_pred
assert np.max(np.abs(ratio_N - 1)) < 0.08
assert np.max(np.abs(ratio_W - 1)) < 0.08
negative3 = np.mean(fit_profile(1, trials)[1] < 0)
assert negative3 > 0.3

# ---- one noisy measurement
one = trials[0]
W_one, N_one = W_mc[0], N_mc[0]
rel_one = N_one / doping(W_one) - 1
assert rms(rel_one) < 0.10

# ---- neglected effects, passed through the same inversion without noise
probe = np.linspace(0.2, 3.8, 37)
W_probe = depth_at(probe + PHI0)


def apparent_errors(bias, threshold):
    s = make_interp_spline(np.sqrt(bias + PHI0), threshold, k=5)
    up = np.sqrt(probe + PHI0)
    W, N = reconstruct(up, s(up, 1), s(up, 2))
    return W / W_probe - 1, N / doping(W) - 1


psi = np.arange(0.70, 5.18, 0.05)
W_psi = depth_at(psi)
Q_psi = moments(W_psi)[0]
E_psi = Q_psi / EPS
E_ref = moments(depth_at(PHI0))[0][0] / EPS


def field_with_holes(vth, step):
    """Surface field from the nonlinear Poisson equation with holes."""
    x = np.arange(0, 600e-9 + step / 2, step)
    n = doping(x)
    y = -vth * np.log(n / N_BG)
    y[-1] = 0.0
    out = []
    for target in psi:
        y[0] = target
        for _ in range(300):
            p = N_BG * np.exp(-y[1:-1] / vth)
            res = (y[2:] - 2 * y[1:-1] + y[:-2]) / step**2
            res += q / EPS * (p - n[1:-1])
            ab = np.full((3, len(p)), 1 / step**2)
            ab[1] = -2 / step**2 - q / EPS * p / vth
            dy = solve_banded((1, 1), ab, -res)
            y[1:-1] += dy
            if np.max(np.abs(dy)) < 1e-7:
                break
        else:
            raise AssertionError("Poisson iteration did not converge")
        out.append((y[0] - y[1]) / step + step * q * n[0] / (2 * EPS))
    return np.array(out)


def hole_errors(vth, step):
    field = field_with_holes(vth, step)
    return apparent_errors(psi - PHI0, VFB + PHI0 + EPS * field / C)


holes = hole_errors(VT_TH, 0.5e-9)
holes_coarse = hole_errors(VT_TH, 1.0e-9)
holes_cold = hole_errors(VT_TH / 2, 0.5e-9)
mesh_shift = np.max(np.abs(holes[1] - holes_coarse[1]))
cold_ratio = rms(holes_cold[1]) / rms(holes[1])
assert mesh_shift < 0.005
assert np.max(np.abs(holes[1])) < 0.20 and cold_ratio < 0.7

AIRY = -ai_zeros(1)[0][0]
M_Z = 0.916 * sc.m_e


def level(field):
    """Lowest triangular-well level in volts."""
    return AIRY * (sc.hbar**2 * (q * field)**2 / (2 * M_Z))**(1 / 3) / q


def moving_phi(extra):
    return psi - PHI0 - extra, VFB + PHI0 + extra + Q_psi / C


sheet = apparent_errors(*moving_phi(VT_TH * np.log(E_psi / E_ref)))
V_q, VT_q = moving_phi(level(E_psi) - level(E_ref))
quantum = apparent_errors(V_q, VT_q)
phi = np.full(psi.shape, PHI0)
for _ in range(40):                  # flat-band voltage wrong by 50 mV
    field = C * (VT_q - (VFB + 0.05) - phi) / EPS
    phi = PHI0 + level(field) - level(np.interp(0.0, V_q, field))
corrected = apparent_errors(V_q + phi - PHI0, VT_q - phi)
assert np.max(np.abs(corrected[1])) < 0.3 * np.max(np.abs(quantum[1]))
assert np.max(np.abs(corrected[0])) < 0.3 * np.max(np.abs(quantum[0]))

XJ, LENGTH, N_POLY = 150e-9, 20e-6, 5e25
lost = XJ / LENGTH * (np.sqrt(1 + 2 * W_psi / XJ) - 1)
sharing = apparent_errors(psi - PHI0, VFB + PHI0 + Q_psi * (1 - lost) / C)
poly = apparent_errors(psi - PHI0, VFB + PHI0 + Q_psi / C
                       + Q_psi**2 / (2 * q * EPS * N_POLY))


def threshold_at(T):
    """Zero-bias threshold with n+ gate; rough silicon gap and n_i."""
    def gap(t):
        return 1.17 - 4.73e-4 * t**2 / (t + 636)
    kt, k3 = sc.k * T / q, sc.k * 300 / q
    ni = 1e16 * (T / 300)**1.5 * np.exp(gap(300) / (2 * k3)
                                        - gap(T) / (2 * kt))
    pf = kt * np.log(N_BG / ni)
    return -gap(T) / 2 + pf + moments(depth_at(2 * pf))[0][0] / C


drift = (threshold_at(305.0) - threshold_at(295.0)) / 10

# one-dimensional source junction at the largest body bias
xs = np.linspace(XJ, 600e-9, 3001)
dx = xs[1] - xs[0]
drop = q / EPS * np.cumsum((xs - XJ) * doping(xs)) * dx
last = np.searchsorted(drop, VMAX + 0.9)
assert last < len(xs) - 1
Ej = q / EPS * np.cumsum(doping(xs[:last])[::-1])[::-1] * dx
ionization = np.sum(7.03e7 * np.exp(-1.231e8 / Ej)) * dx
assert ionization < 1

# ---- printed results
print(f"oxide {T_OX*1e9:.0f} nm, C = {C*1e2:.4f} uF/cm2, T = {TEMP:.0f} K")
print(f"phi0 = {PHI0:.2f} V, V_FB = {VFB:.2f} V, kT/q = {VT_TH*1e3:.2f} mV")
print(f"background {N_BG/1e6:.1e}, implant peak {N_PK/1e6:.1e} cm^-3")
print(f"implant centre {R_PK*1e9:.0f} nm, std dev {S_PK*1e9:.0f} nm")
print(f"{M} points, V_SB 0 to {VMAX:.0f} V, h = {h:.5f} V^0.5, "
      f"noise {SIGMA*1e3:.1f} mV rms")
print(f"true depletion depth {W_true[0]*1e9:.1f} to {W_true[-1]*1e9:.1f} nm")
print(f"true V_T {VT[0]:.4f} to {VT[-1]:.4f} V")
print(f"noise-free max rel. error: W {err_W:.1e}, N {err_N:.1e}, "
      f"N with phi_r=0.5 V {err_alt:.1e}")
print(f"shallow change: V_T shift {shift.mean()*1e3:.3f} mV, "
      f"spread {np.ptp(shift)*1e3:.1e} mV")
print("half-window m | first-order noise % | bias % | total % (rms in ln N)")
for m, s, b, t in table:
    print(f"  {m:2d} | {100*s:.2f} | {100*b:.2f} | {100*t:.2f}")
print(f"chosen m = {m_best}; bias formula mismatch at m={m_b}: "
      f"{100*bias_mismatch:.1f} % of rms bias")
print(f"Monte Carlo/predicted noise in N: {ratio_N.min():.3f} to "
      f"{ratio_N.max():.3f}; in W: {ratio_W.min():.3f} to {ratio_W.max():.3f}")
print(f"three-point differences: {100*negative3:.1f} % negative densities")
print("one noisy curve: V_SB V | V_T V | W nm | true W nm | "
      "N 1e17 cm^-3 | true N at W | noise %")
for i in np.linspace(0, len(W_one) - 1, 7).astype(int):
    j = i + m_best
    print(f"  {V[j]:.3f} | {one[j]:.4f} | {W_one[i]*1e9:.2f} | "
          f"{W_true[j]*1e9:.2f} | {N_one[i]/1e23:.3f} | "
          f"{doping(W_one[i])/1e23:.3f} | {100*sd_pred[i]:.1f}")
i = len(W_one) // 2
j = i + m_best
K1, K2 = filters(m_best)
print(f"hand check: V_SB = {V[j]:.4f} V, u = {u[j]:.5f} V^0.5, "
      f"f' = {(K1@one)[i]:.5f} V^0.5, f'' = {(K2@one)[i]:.5f}")
print(f"  gives W = {W_one[i]*1e9:.2f} nm, N = {N_one[i]/1e6:.4e} cm^-3")
print(f"this curve: rms N error {100*rms(rel_one):.2f} %, "
      f"max {100*np.max(np.abs(rel_one)):.2f} %")
print("neglected effect: max |error| in W %, in N(W) %")
for name, e in (("mobile holes", holes), ("constant sheet density", sheet),
                ("quantum level", quantum),
                ("quantum level, corrected", corrected),
                (f"charge sharing, L={LENGTH*1e6:.0f} um", sharing),
                (f"poly depletion, {N_POLY/1e6:.0e} cm^-3", poly)):
    print(f"  {name}: {100*np.max(np.abs(e[0])):.2f}, "
          f"{100*np.max(np.abs(e[1])):.2f}")
print(f"hole error: rms {100*rms(holes[1]):.2f} %, ratio at half kT/q "
      f"{cold_ratio:.3f}, mesh 1 to 0.5 nm shift {100*mesh_shift:.4f} %")
print(f"quantum level at V_SB=0: {level(E_ref)*1e3:.1f} mV, at {VMAX:.0f} V: "
      f"{level(moments(W_true[-1])[0][0]/EPS)*1e3:.1f} mV")
print(f"temperature drift of V_T: {drift*1e3:.2f} mV/K")
print(f"source junction {XJ*1e9:.0f} nm deep at {VMAX:.0f} V: peak field "
      f"{Ej[0]/1e8:.3f} MV/cm, ionization integral {ionization:.3f}")
print("all good")
```

Running it gives:

```
oxide 20 nm, C = 0.1727 uF/cm2, T = 300 K
phi0 = 0.80 V, V_FB = -0.95 V, kT/q = 25.85 mV
background 5.0e+16, implant peak 2.0e+17 cm^-3
implant centre 250 nm, std dev 50 nm
161 points, V_SB 0 to 4 V, h = 0.00810 V^0.5, noise 0.2 mV rms
true depletion depth 138.4 to 231.5 nm
true V_T 0.5216 to 1.7522 V
noise-free max rel. error: W 1.6e-13, N 2.0e-10, N with phi_r=0.5 V 1.7e-10
shallow change: V_T shift 37.118 mV, spread 1.1e-06 mV
half-window m | first-order noise % | bias % | total % (rms in ln N)
   4 | 110.37 | 0.01 | 110.37
   8 | 22.00 | 0.04 | 22.00
  12 | 8.35 | 0.09 | 8.35
  16 | 4.16 | 0.15 | 4.17
  20 | 2.42 | 0.24 | 2.43
  24 | 1.55 | 0.34 | 1.58
  28 | 1.06 | 0.46 | 1.15
chosen m = 28; bias formula mismatch at m=12: 0.9 % of rms bias
Monte Carlo/predicted noise in N: 0.956 to 1.019; in W: 0.971 to 1.021
three-point differences: 48.2 % negative densities
one noisy curve: V_SB V | V_T V | W nm | true W nm | N 1e17 cm^-3 | true N at W | noise %
  0.457 | 0.7028 | 162.80 | 163.15 | 0.948 | 0.937 | 0.7
  0.785 | 0.8187 | 174.92 | 175.15 | 1.123 | 1.148 | 0.8
  1.151 | 0.9406 | 185.50 | 185.56 | 1.368 | 1.370 | 1.0
  1.580 | 1.0755 | 195.37 | 195.35 | 1.600 | 1.601 | 1.1
  2.024 | 1.2090 | 203.86 | 203.80 | 1.784 | 1.806 | 1.2
  2.506 | 1.3481 | 211.77 | 211.69 | 2.012 | 1.993 | 1.2
  3.057 | 1.5016 | 219.74 | 219.65 | 2.153 | 2.165 | 1.3
hand check: V_SB = 1.5798 V, u = 1.54266 V^0.5, f' = 0.94751 V^0.5, f'' = 0.30467
  gives W = 195.37 nm, N = 1.5998e+17 cm^-3
this curve: rms N error 0.91 %, max 2.22 %
neglected effect: max |error| in W %, in N(W) %
  mobile holes: 2.37, 3.98
  constant sheet density: 4.52, 10.42
  quantum level: 5.09, 19.36
  quantum level, corrected: 0.12, 0.20
  charge sharing, L=20 um: 0.98, 4.61
  poly depletion, 5e+19 cm^-3: 0.66, 4.22
hole error: rms 1.94 %, ratio at half kT/q 0.508, mesh 1 to 0.5 nm shift 0.0013 %
quantum level at V_SB=0: 40.5 mV, at 4 V: 81.1 mV
temperature drift of V_T: -1.37 mV/K
source junction 150 nm deep at 4 V: peak field 0.507 MV/cm, ionization integral 0.353
all good
```
